# Inverse problem: recombination parameters from tau-leaping variances

Explicit and implicit tau-leaping with a finite step change the size of stationary fluctuations by an amount that depends on the relaxation rate. Here that change is the signal: two biased variances give the relaxation rate, the unbiased variance and the parameters of the carrier model.

## The problem

A simulation follows electron-hole pairs in a box of intrinsic Ge with volume $\Omega$ = 10⁻⁹ cm³ at $T$ = 300 K. Three tau-leaping schemes run with the same step $\tau$ = 0.2 s. The log holds the stationary variance of the pair number $N$ and nothing else. The values were made up for this exercise and rounded as data are.

| Scheme | Symbol | Variance of $N$ |
|---|---|---|
| explicit | $V_E$ | 16100 |
| implicit | $V_I$ | 9550 |
| trapezoidal | $V_T$ | 12100 |

Each variance has a relative standard error $s$ = 1 %, rounding included, and the three errors are independent.

**Find** the relaxation rate $\lambda$, the mean pair number $N_0$, the recombination coefficient $B$ and the effective density of states $N_s=\sqrt{N_cN_v}$, with their errors. $V_T$ is kept back as a check.

## The model

Pairs appear at a constant total rate $G$ and recombine at the rate $BN^2/\Omega$, since $n=p=N/\Omega$. The stationary point obeys $G=BN_0^2/\Omega$. For the deviation $x=N-N_0$, linearising the drift gives

$$\frac{d\langle x\rangle}{dt}=-\lambda\langle x\rangle,\qquad \lambda=\frac{2BN_0}{\Omega}.$$

Generation and recombination events are independent Poisson counts. With both rates taken at $N_0$, each count has variance $G\tau$ in a time $\tau$, and their difference has twice that variance. In continuous time the variance $V$ therefore obeys $dV/dt=2(G-\lambda V)$, and its stationary value is

$$V=\frac{G}{\lambda}=\frac{N_0}{2}.$$

The runs are taken to follow this linearised model.

## What a finite step does

Let $u=\lambda\tau$. The three schemes differ in the weight $\theta$ that the drift gives to the end of the step:

$$x_{k+1}=x_k-u\left[(1-\theta)x_k+\theta x_{k+1}\right]+\xi_k .$$

Here $\theta=0$ is explicit, $\theta=1$ implicit and $\theta=\tfrac12$ trapezoidal. The noise $\xi_k$ has zero mean, is independent of $x_k$ and has twice the variance $G\tau=uV$ of a single count. Solving for the new value,

$$x_{k+1}=a\,x_k+\frac{\xi_k}{1+\theta u},\qquad a=\frac{1-(1-\theta)u}{1+\theta u}.$$

**Stability.** The recursion settles if $a^2<1$. Because

$$(1+\theta u)^2-\left[1-(1-\theta)u\right]^2=u\left[2+(2\theta-1)u\right],$$

this means $2+(2\theta-1)u>0$. The explicit scheme needs $\lambda\tau<2$; the implicit and trapezoidal schemes are stable for every $\tau>0$.

**Variance.** Equating the variances of $x_{k+1}$ and $x_k$ and using the same difference of squares gives

$$V_\theta=\frac{V}{1+(\theta-\tfrac12)u}.$$

Hence

$$V_E=\frac{V}{1-\lambda\tau/2},\qquad V_I=\frac{V}{1+\lambda\tau/2},\qquad V_T=V .$$

**Mean.** After $k$ steps $\langle x_k\rangle=a^kx_0$. Expanding $\ln a=-u-(1-2\theta)u^2/2+O(u^3)$ at fixed $t=k\tau$,

$$\langle x_k\rangle=x_0e^{-\lambda t}\left[1-(1-2\theta)\frac{\lambda^2t\,\tau}{2}+O(\tau^2)\right].$$

The explicit and implicit means have global errors of order $\tau$, with opposite signs. For $\theta=\tfrac12$ this term vanishes, and the next one gives a relative error $-\lambda^3t\,\tau^2/12$, so the trapezoidal mean is of second order.

## Inversion

Write $q=\lambda\tau/2$. The first two variance formulas state $V_E(1-q)=V_I(1+q)=V$, so

$$q=\frac{V_E-V_I}{V_E+V_I},\qquad V=\frac{2V_EV_I}{V_E+V_I}.$$

The unbiased variance is the harmonic mean of the two biased ones. The data give $q$ = 0.255 and $V$ = 1.20 × 10⁴. The model parameters follow:

$$\lambda=\frac{2q}{\tau},\qquad \frac{N_0}{2}=V,\qquad B=\frac{\lambda\Omega}{2N_0}.$$

For $N_s$, non-degenerate carriers in equilibrium obey $np=N_cN_v\,e^{-E_g/k_BT}$, so

$$N_s=\frac{N_0}{\Omega}\,e^{E_g/2k_BT}.$$

The gap is the compiled value $E_g$ = 0.66 eV at 300 K (listed by Dahvyd Wing 2021).

## How data errors carry through

Let $\epsilon_E=\delta V_E/V_E$ and $\epsilon_I=\delta V_I/V_I$ be small relative errors. Differentiating the inversion formulas gives, to first order,

$$\frac{\delta\lambda}{\lambda}=\frac{1-q^2}{2q}(\epsilon_E-\epsilon_I),$$

$$\frac{\delta N_0}{N_0}=\frac{1-q}{2}\,\epsilon_E+\frac{1+q}{2}\,\epsilon_I .$$

Subtracting the second from the first gives the error of $B$:

$$\frac{\delta B}{B}=\frac{(1-q)\,\epsilon_E-(1+q)\,\epsilon_I}{2q}.$$

For independent errors of equal standard deviation $s$,

$$\frac{\sigma_\lambda}{\lambda}=\frac{s(1-q^2)}{\sqrt2\,q},\qquad
\frac{\sigma_{N_0}}{N_0}=s\sqrt{\frac{1+q^2}{2}},\qquad
\frac{\sigma_B}{B}=\frac1q\,\frac{\sigma_{N_0}}{N_0}.$$

Two consequences:

- At fixed $s$, the relative errors of $\lambda$ and $B$ grow as $1/q$ when $q\to0$. A small step hides the rate, because the two variances then coincide.
- The relative errors of $\lambda$ and $N_0$ have covariance $-s^2(1-q^2)/2$. Treating them as independent would understate the error of $B$.

## Results

| Parameter | Estimate | Relative standard error |
|---|---|---|
| $\lambda$ | 2.55 s⁻¹ | 2.59 % |
| $N_0$ | 2.40 × 10⁴ | 0.730 % |
| $B$ | 5.33 × 10⁻¹⁴ cm³/s | 2.86 % |
| $N_s$ at fixed gap | 8.39 × 10¹⁸ cm⁻³ | 0.730 % |

These are parameters of the simulated model, inferred from invented data; they are not measured properties of Ge.

The last row needs one more error. A gap shift $\delta E_g$ changes $\ln N_s$ by $\delta E_g/2k_BT$. Half a unit in the last printed place of the gap, 0.005 eV, gives a change of 0.0967, which exceeds the statistical error of $N_s$.

**Check with the third run.** The formulas predict $V_T=V$. The observed $\ln(V_T/V)$ is 0.00924. Its standard error is $s\sqrt{1+(1+q^2)/2}$ = 0.0124, so the difference lies within one standard error.

## Using the result

**Do not read $N_0$ from the explicit run alone.** Taking $V_E$ for $N_0/2$ would overestimate the mean pair number by the factor $1/(1-q)$ = 1.34.

**Stability limit.** The explicit scheme requires $\tau<2/\lambda$ = 0.783 s.

**Step for a chosen bias.** If the explicit variance may exceed $V$ by at most a fraction $\eta$, then $1/(1-\lambda\tau/2)\le1+\eta$, or

$$\tau\le\frac{2\eta}{(1+\eta)\lambda}.$$

For $\eta$ = 1 % the largest step is 0.00775 s.

**Relaxation of the mean.** With the inferred $\lambda$ and the given step, the fraction of an initial deviation left after 4 steps is:

| Calculation | $\langle x_4\rangle/x_0$ |
|---|---|
| explicit | 0.0573 |
| implicit | 0.192 |
| trapezoidal | 0.124 |
| continuous time, $e^{-4\lambda\tau}$ | 0.130 |

The explicit mean relaxes too fast and the implicit mean too slowly. The trapezoidal value is the closest of the three to the continuous-time one.